# Appendix: Logarithmic growth spiral of an absorbing film

## One film on a substrate

Light of photon energy $E=\hbar ck_0$ falls from vacuum, at an angle $0<\phi<\pi/2$ to the normal, on a film of thickness $d$ covering a semi-infinite substrate. Both media are homogeneous, isotropic and nonmagnetic, the interfaces are flat and sharp, and growth changes $d$ alone. Fields vary as $e^{-i\omega t}$, and the dielectric constants $\varepsilon_f$ and $\varepsilon_{\rm sub}$ have positive imaginary parts. With $w=\sin^2\phi$ and roots in the first quadrant, define

$$q=\sqrt{\varepsilon_f-w}=a+ib,\qquad q'=\sqrt{\varepsilon_{\rm sub}-w}.$$

A round trip through the film multiplies the field by

$$Z=e^{2ik_0qd}=e^{-2k_0bd}\,e^{2ik_0ad}.$$

Thus $Z$ traces a logarithmic spiral. Each counterclockwise turn adds a thickness $\Lambda=\pi/(k_0a)$ and multiplies the radius by

$$\kappa=e^{-2\pi b/a}.$$

Let the reflection coefficients $r_s$ and $r_p$ refer to the electric and magnetic field, respectively. Continuity of the tangential fields gives

$$r_{s,p}=\frac{\cos\phi-Y_{s,p}}{\cos\phi+Y_{s,p}},\qquad Y_s=q\,\frac{1-uZ}{1+uZ},\qquad Y_p=\frac{q}{\varepsilon_f}\,\frac{1-vZ}{1+vZ},\tag{1}$$

where the buried interface has the reflection coefficients

$$u=\frac{q-q'}{q+q'},\qquad v=u\,\frac{w-qq'}{w+qq'}.$$

The pseudodielectric function is the dielectric constant of a bare medium with the same ratio $\rho=r_p/r_s$:

$$\langle\varepsilon\rangle=w+w\tan^2\phi\left(\frac{1-\rho}{1+\rho}\right)^2=w+w^2\left(\frac{Y_s-Y_p}{Y_sY_p-\cos^2\phi}\right)^2.\tag{2}$$

## Closed form

Inserting (1) into (2) gives, at every thickness,

$$\langle\varepsilon\rangle=w+q^2\left(\frac{1-AZ-uvZ^2}{1-BZ+uvZ^2}\right)^2,\tag{3}$$

$$A=\frac{2u(\varepsilon_f+1)qq'}{(\varepsilon_f-1)(w+qq')},\qquad B=\frac{2u(q^2+\varepsilon_f\cos^2\phi)}{(\varepsilon_f-1)(w+qq')}.$$

The curve runs from $\varepsilon_{\rm sub}$ at $Z=1$ to $\varepsilon_f$ at $Z=0$. Late in growth,

$$\Delta\equiv\langle\varepsilon\rangle-\varepsilon_f=CZ+O(Z^2),\qquad C=2q^2(B-A).$$

For $C\ne0$, $\Delta$ therefore approaches a scaled and rotated copy of the spiral of $Z$:

$$\frac{|\Delta(d+\Lambda)|}{|\Delta(d)|}\to e^{-2\pi b/a},\qquad \frac{\mathrm d\ln|\Delta|}{\mathrm d\arg\Delta}\to-\frac ba.\tag{4}$$

The second relation involves the shape of the curve alone, so it yields $b/a$ without the growth rate, which may even vary. To first order in the contrast $\varepsilon_{\rm sub}-\varepsilon_f$, (3) reduces to $\Delta=(\varepsilon_{\rm sub}-\varepsilon_f)Z$, a logarithmic spiral from the start of growth.

## Numbers

As a model of AlGaAs growing on GaAs, take $E=2.6$ eV, $\phi=70^\circ$ and the assumed values $\varepsilon_f=16+3i$ and $\varepsilon_{\rm sub}=20+7i$. The model then has $a=3.907$, $b=0.384$, $\Lambda=61.0$ nm and $C=3.79+3.25i$.

Let $\Delta_n=\Delta(n\Lambda)$, and let $\theta_n$ be the angle swept about $\varepsilon_f$ between $\Delta_n$ and $\Delta_{n+1}$. The mean slope $S_n=-\theta_n^{-1}\ln|\Delta_{n+1}/\Delta_n|$ estimates $b/a$. Equation (3) gives:

| $n$ | $d$ (nm) | $\lvert\Delta_n\rvert$ | $\lvert\Delta_{n+1}/\Delta_n\rvert$ | $S_n$ |
|---|---|---|---|---|
| 0 | 0 | 5.66 | 0.5089 | 0.1082 |
| 1 | 61 | 2.88 | 0.5229 | 0.1035 |
| 2 | 122 | 1.51 | 0.5305 | 0.1011 |
| 4 | 244 | 0.427 | 0.5367 | 0.0991 |
| 8 | 488 | 0.0358 | 0.5391 | 0.0983 |
| limit (4) | $\infty$ | 0 | 0.5393 | 0.0983 |

The estimate differs from $b/a$ by 10% at $n=0$ and by 0.069% at $n=8$.

## General statement

Replace the substrate by any fixed, isotropic planar stack. Equations (1) and (2) still hold, with $u$ and $v$ now the stack's s and p reflection coefficients seen from the film. Expansion in $Z$ again gives $\Delta=CZ+O(Z^2)$, with

$$C=\frac{4q^2\left[(\varepsilon_f\cos^2\phi-w)\,u+\varepsilon_f\,v\right]}{w(\varepsilon_f-1)}.$$

Provided $C\ne0$, the limits (4) are unchanged. The buried structure sets the size and orientation of the limiting spiral, while its centre $\varepsilon_f$ and its shrink factor $e^{-2\pi b/a}$ are those of the one-film model.